# The Elliott formula for three-dimensional Wannier excitons: a numerical check

```python
"""Elliott formula for a three-dimensional direct-gap semiconductor.

Result under test: the contact density of electron-hole pair states,
    L(E) = sum over states of |phi(0)|^2 delta(E - E_state),
has lines at Eg - Ry/n^2 with weight 1/(pi a^3 n^3), and above Eg equals the
free-pair density times S(x) = 2 pi x / (1 - exp(-2 pi x)),
x = sqrt(Ry/(E - Eg)).
a: exciton Bohr radius, Ry: exciton Rydberg, mu: reduced mass,
epsr: relative permittivity, p: interband momentum matrix element.
For A.p coupling with p taken as independent of k, the imaginary dielectric
function is
    eps2 = 2 pi e^2 hbar^2 |p|^2 / (eps0 m0^2 E^2) * L(E)   (2 for spin).
Scaled units in the numerical tests: length a, energy Ry, zero at Eg, so that
the radial s-wave equation is -u'' - (2/r) u = E u.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.special import gamma

pi = np.pi


def enhancement(x):
    return 2 * pi * x / (-np.expm1(-2 * pi * x))


# ---- Momentum-space Bethe-Salpeter equation for the bound states ----
def pair_amplitude(k, n):
    """Sine transform of u(r) divided by k, from the Laplace transform of u."""
    kappa = 1.0 / n
    s = 1j * k
    transform = (s - kappa) ** (n - 1) / (s + kappa) ** (n + 1)
    return -transform.imag / k


largest_residual = 0.0
for n in (1, 2, 3):
    for k in (0.3, 0.8):
        def integrand(q):
            return q * np.log((k + q) / abs(k - q)) * pair_amplitude(q, n)
        integral = sum(quad(integrand, lo, hi, limit=200)[0]
                       for lo, hi in ((0, k), (k, 2 * k), (2 * k, np.inf)))
        amp = pair_amplitude(k, n)
        left = k**2 * amp - 2 / (pi * k) * integral
        scale = abs(amp) * (k**2 + 1 / n**2)
        largest_residual = max(largest_residual, abs(left + amp / n**2) / scale)
assert largest_residual < 1e-6


# ---- Diagonalization in a sphere, polynomial basis vanishing at both ends ----
def sphere_states(attraction, radius=120.0, size=300):
    """Energies and weights pi a^3 |phi(0)|^2 of all s states in the basis."""
    j = np.arange(1, size + 1)
    t, w = leggauss(size + 5)
    legendre = legvander(t, size + 1)
    norm = np.sqrt(2.0 * (2 * j + 1))
    basis = (legendre[:, 2:] - legendre[:, :-2]) / norm
    r = radius * (1 + t) / 2
    measure = w * radius / 2
    overlap = (basis.T * measure) @ basis
    potential = (basis.T * (-2 * attraction / r * measure)) @ basis
    hamiltonian = np.eye(size) * 2 / radius + potential
    energies, vectors = eigh(hamiltonian, overlap)
    slope = (2 * j + 1) * (-1.0) ** j / norm * 2 / radius
    return energies, (slope @ vectors) ** 2 / 4


bound_energies, bound_weights = sphere_states(1.0)
free_energies, free_weights = sphere_states(0.0)
for n in range(1, 5):
    assert abs(bound_energies[n - 1] * n**2 + 1) < 1e-6
    assert abs(bound_weights[n - 1] * n**3 - 1) < 1e-6

# ---- Whole spectrum, Gaussian-broadened, across the edge ----
width = 0.08


def gauss(energy):
    return np.exp(-energy**2 / (2 * width**2)) / (width * np.sqrt(2 * pi))


def broadened_formula(energy, attraction):
    def continuum(e):
        free = np.sqrt(e) / (4 * pi)
        return free * (enhancement(1 / np.sqrt(e)) if attraction else 1.0)
    total = 0.0
    if attraction:
        n = np.arange(1, 5001, dtype=float)
        total += np.sum(gauss(energy + 1 / n**2) / n**3)
    top = energy + 10 * width
    if top > 0:
        total += quad(lambda e: continuum(e) * gauss(energy - e),
                      max(0.0, energy - 10 * width), top,
                      limit=200, epsabs=1e-11)[0]
    return total


spectrum_rows = []
for energy in (-1.0, -0.25, 0.0, 0.5, 2.0):
    direct = np.sum(bound_weights * gauss(energy - bound_energies))
    formula = broadened_formula(energy, True)
    # finite sphere and truncated line series leave errors well below 1e-5
    assert abs(direct - formula) < 1e-5 * formula
    spectrum_rows.append((energy, direct, formula))
for energy in (0.0, 0.5, 2.0):
    direct = np.sum(free_weights * gauss(energy - free_energies))
    formula = broadened_formula(energy, False)
    assert abs(direct - formula) < 1e-5 * formula

# ---- Outward integration of the continuum radial equation ----
wave_rows = []
for k in (0.5, 1.0, 2.0):
    x = 1 / k
    s = 0.7
    start, end = 1e-3, 1000.0
    first = [start - start**2 + (2 - k**2) / 6 * start**3,
             1 - 2 * start + (2 - k**2) / 2 * start**2,
             start**2 / 2]

    def radial(r, y):
        return [y[1], -(2 / r + k * k) * y[0], np.exp(-s * r) * y[0]]

    solution = solve_ivp(radial, (start, end), first, method="DOP853",
                         rtol=1e-10, atol=1e-12)
    assert solution.success
    u, du, laplace = solution.y[:, -1]
    expected = np.exp(-2 * x * np.arctan2(k, s)) / (s**2 + k**2)
    assert abs(laplace / expected - 1) < 1e-5
    local_k = np.sqrt(k**2 + 2 / end)
    measured = 1 / (k * (u**2 * local_k + du**2 / local_k))
    # amplitude read at finite radius: error of order 1/(end^2 k^3)
    assert abs(measured / enhancement(x) - 1) < 1e-4
    phase = k * end + x * np.log(2 * k * end) - np.angle(gamma(1 + 1j * x))
    amplitude = 1 / (k * np.sqrt(enhancement(x)))
    # the asymptotic wave has corrections of order x^2/(2 k end)
    assert abs(u - amplitude * np.sin(phase)) < 0.01 * amplitude
    gamma_form = np.exp(pi * x) * abs(gamma(1 + 1j * x)) ** 2
    assert abs(gamma_form / enhancement(x) - 1) < 1e-10
    wave_rows.append((x, measured, enhancement(x)))

# ---- Optical prefactor: damped classical oscillator against golden rule ----
# Unit resonance and plasma frequencies; first frequency moment of eps2.
damping = 0.3
classical = quad(lambda f: f**2 * damping / ((1 - f**2)**2 + (damping * f)**2),
                 0, np.inf, limit=200)[0]
momentum = quad(lambda q: np.sqrt(2 / pi) * q * np.exp(-q**2 / 2)
                * (-q) * np.exp(-q**2 / 2), -np.inf, np.inf)[0]
assert abs(classical / (pi * momentum**2) - 1) < 1e-6

# ---- Worked example in SI units ----
e, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
gap_eV, mass_ratio, epsr, kane_eV = 1.5, 0.1, 10.0, 20.0
gap, mu = gap_eV * e, mass_ratio * m0
p_squared = m0 * kane_eV * e / 2
bohr = 4 * pi * eps0 * epsr * hbar**2 / (mu * e**2)
rydberg = hbar**2 / (2 * mu * bohr**2)


def free_density(excess):
    return (2 * mu / hbar**2) ** 1.5 * np.sqrt(excess) / (4 * pi**2)


def optical_factor(energy):
    return 2 * pi * e**2 * hbar**2 * p_squared / (eps0 * m0**2 * energy**2)


# Free density against a count of k points in a periodic cube.
side, limit_eV = 400e-9, 0.1
grid = np.arange(-40, 41)
n2 = (grid[:, None, None]**2 + grid[None, :, None]**2 + grid[None, None, :]**2)
count = np.sum(hbar**2 * (2 * pi / side)**2 * n2 / (2 * mu) < limit_eV * e)
integrated = quad(lambda ev: free_density(ev * e) * e, 0, limit_eV)[0] * side**3
assert abs(count / integrated - 1) < 5e-3  # surface error of lattice counting

# SI continuum against the diagonalization at two Rydbergs above the gap.
si_value = free_density(2 * rydberg) * enhancement(np.sqrt(0.5))
scaled = np.sum(bound_weights * gauss(2.0 - bound_energies))
# broadening of a nearly flat continuum changes it by less than 1e-3
assert abs(si_value * pi * bohr**3 * rydberg / scaled - 1) < 1e-3

# Edge value from above, and line weight over line spacing from below.
edge = 1 / (2 * pi * bohr**3 * rydberg)
tiny = 1e-6 * rydberg
assert abs(free_density(tiny) * enhancement(1e3) / edge - 1) < 1e-9
n = 200
spacing = rydberg * (1 / (n - 1)**2 - 1 / (n + 1)**2) / 2
assert abs(1 / (pi * bohr**3 * n**3) / spacing / edge - 1) < 1e-3
# Slow approach of the ratio S to 1, as 1 + pi x: next term is (pi x)^2/3.
assert abs(enhancement(0.01) - 1 - pi * 0.01) < 5e-4

print("INPUT (model parameters)")
print(f"gap Eg = {gap_eV:.3f} eV")
print(f"reduced mass mu/m0 = {mass_ratio:.3f}")
print(f"relative permittivity epsr = {epsr:.1f}")
print(f"momentum strength 2|p|^2/m0 = {kane_eV:.1f} eV")
print("EXCITON SCALES")
print(f"exciton Rydberg Ry = {rydberg / e * 1e3:.3f} meV")
print(f"exciton Bohr radius a = {bohr * 1e9:.3f} nm")
print("LINES: n, energy (eV), |phi(0)|^2 (1/nm^3), area of eps2 (meV)")
for n in (1, 2, 3):
    line = gap - rydberg / n**2
    contact = 1 / (pi * bohr**3 * n**3)
    area = optical_factor(line) * contact / e * 1e3
    print(f"{n}  {line / e:.5f}  {contact * 1e-27:.4e}  {area:.3f}")
print("CONTINUUM: E-Eg (meV), x, S, free eps2, enhanced eps2")
for excess_meV in (1.0, 10.0, 50.0, 100.0, 200.0):
    excess = excess_meV * 1e-3 * e
    x = np.sqrt(rydberg / excess)
    free = optical_factor(gap + excess) * free_density(excess)
    print(f"{excess_meV:.0f}  {x:.4f}  {enhancement(x):.4f}  "
          f"{free:.4f}  {free * enhancement(x):.4f}")
print(f"eps2 at the edge, from above = {optical_factor(gap) * edge:.4f}")
print("TEST: diagonalization, n, E/Ry, n^3 pi a^3 |phi(0)|^2")
for n in range(1, 5):
    print(f"{n}  {bound_energies[n - 1]:.7f}  {bound_weights[n - 1] * n**3:.7f}")
print(f"TEST: broadened pi a^3 Ry L, Gaussian width {width:.2f} Ry")
print("(E-Eg)/Ry, diagonalization, formula")
for energy, direct, formula in spectrum_rows:
    print(f"{energy:.2f}  {direct:.6f}  {formula:.6f}")
print("TEST: x, S from radial integration, S from formula")
for x, measured, formula in wave_rows:
    print(f"{x:.2f}  {measured:.5f}  {formula:.5f}")
print(f"largest relative residual in k space = {largest_residual:.1e}")
print(f"k points counted / integrated free density = {count / integrated:.5f}")
print("every check passed")
```

Running it gives:

```
INPUT (model parameters)
gap Eg = 1.500 eV
reduced mass mu/m0 = 0.100
relative permittivity epsr = 10.0
momentum strength 2|p|^2/m0 = 20.0 eV
EXCITON SCALES
exciton Rydberg Ry = 13.606 meV
exciton Bohr radius a = 5.292 nm
LINES: n, energy (eV), |phi(0)|^2 (1/nm^3), area of eps2 (meV)
1  1.48639  2.1481e-03  84.231
2  1.49660  2.6851e-04  10.386
3  1.49849  7.9558e-05  3.070
CONTINUUM: E-Eg (meV), x, S, free eps2, enhanced eps2
1  3.6886  23.1761  0.1310  3.0355
10  1.1664  7.3337  0.4093  3.0014
50  0.5216  3.4061  0.8685  2.9582
100  0.3689  2.5709  1.1527  2.9634
200  0.2608  2.0338  1.4440  2.9368
eps2 at the edge, from above = 3.0395
TEST: diagonalization, n, E/Ry, n^3 pi a^3 |phi(0)|^2
1  -1.0000000  1.0000000
2  -0.2500000  1.0000000
3  -0.1111111  1.0000000
4  -0.0625000  1.0000000
TEST: broadened pi a^3 Ry L, Gaussian width 0.08 Ry
(E-Eg)/Ry, diagonalization, formula
-1.00  4.986779  4.986779
-0.25  0.672184  0.672184
0.00  0.497345  0.497345
0.50  0.500081  0.500081
2.00  0.505959  0.505959
TEST: x, S from radial integration, S from formula
2.00  12.56642  12.56641
1.00  6.29494  6.29494
0.50  3.28348  3.28348
largest relative residual in k space = 4.4e-13
k points counted / integrated free density = 0.99889
every check passed
```
